# Dose needed to coat a wide cavity behind a narrow neck: a numerical check

```python
"""
Dose needed to coat a wide cavity behind a narrow cylindrical neck.

Result under test, for free-molecular flow and Langmuir uptake:
    J0*t/s0 = (theta*S + S_n/2)/(W*A_n) + ln(1/(1-theta))/b0
J0   outside flux on a surface      t    dose time
s0   molecules taken up per area    b0   initial sticking probability
S    cavity wall area               S_n  neck wall area
A_n  neck cross-section             W    neck transmission probability
theta  cavity coverage
The left side, called the reduced dose, has no unit.  Lengths are in nm.
The formula is compared with ray tracing through the real geometry followed
by time integration of the coverage of every wall element.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import toeplitz

rng = np.random.default_rng(12345)


# ---------- plain tube, from analytic view factors between discs ----------
def tube_tables(aspect, rings=600):
    """Flight probabilities in a tube of unit diameter and length aspect."""
    xi = 2.0 * aspect * np.arange(rings + 2) / rings
    disc = ((np.sqrt(xi**2 + 4.0) - xi) / 2.0)**2
    ratio = 0.25 * rings / aspect            # disc area / ring area
    column = np.empty(rings)
    column[0] = 1.0 - 2.0 * ratio * (1.0 - disc[1])
    column[1:] = ratio * (disc[:rings-1] - 2*disc[1:rings] + disc[2:rings+1])
    disc_to_ring = disc[:rings] - disc[1:rings+1]
    return toeplitz(column), disc_to_ring, ratio, disc[rings]


def transmission(aspect):
    wall, disc_to_ring, ratio, direct = tube_tables(aspect)
    to_far_end = ratio * disc_to_ring[::-1]
    leave_far = np.linalg.solve(np.eye(len(wall)) - wall, to_far_end)
    return direct + disc_to_ring @ leave_far


def closed_tube_hits(aspect):
    """Mean wall hits of a molecule released at the closed end."""
    wall, disc_to_ring, ratio, _ = tube_tables(aspect)
    n = len(wall)
    table = np.zeros((n + 1, n + 1))
    table[:n, :n] = wall
    table[:n, n] = ratio * disc_to_ring[::-1]
    table[n, :n] = disc_to_ring[::-1]
    return np.linalg.solve(np.eye(n + 1) - table, table.sum(axis=1))[n]


# ---------- neck plus cavity, by ray tracing ----------
def reach(x, y, vx, vy, radius):
    """Path length from an inner point to a cylinder about the z axis."""
    a = vx**2 + vy**2
    b = x * vx + y * vy
    c = x**2 + y**2 - radius**2
    return (-b + np.sqrt(np.maximum(b**2 - a * c, 0.0))) / a


def cell(edges, value):
    return np.clip(np.searchsorted(edges, value) - 1, 0, len(edges) - 2)


def trace_feature(d, L, D, H, n_side=6, n_neck=30, n_disc=4, rays=30000):
    """Flight table; element 0 is the open mouth, then neck, then cavity."""
    r_neck, r_cav, top = d / 2, D / 2, L + H
    e_neck = np.linspace(0, L, n_neck + 1)
    e_roof = np.linspace(r_neck, r_cav, n_disc + 1)
    e_side = np.linspace(L, top, n_side + 1)
    e_floor = np.linspace(0, r_cav, n_disc + 1)
    parts = [("mouth", 0.0, r_neck)]
    for name, edges in (("neck", e_neck), ("roof", e_roof),
                        ("side", e_side), ("floor", e_floor)):
        parts += [(name, lo, hi) for lo, hi in zip(edges[:-1], edges[1:])]
    names = np.array([p[0] for p in parts])
    first = {k: int(np.argmax(names == k)) for k in set(names.tolist())}
    count = len(parts)
    area = np.empty(count)
    raw = np.empty((count, count))
    for i, (name, lo, hi) in enumerate(parts):
        u = np.sqrt(rng.random(rays))
        phi = 2 * np.pi * rng.random(rays)
        t1, t2 = u * np.cos(phi), u * np.sin(phi)
        normal = np.sqrt(1 - u**2)
        place = rng.random(rays)
        if name in ("neck", "side"):
            radius = r_neck if name == "neck" else r_cav
            area[i] = 2 * np.pi * radius * (hi - lo)
            x, z = np.full(rays, radius), lo + (hi - lo) * place
            vx, vy, vz = -normal, t1, t2
        else:
            area[i] = np.pi * (hi**2 - lo**2)
            x = np.sqrt(lo**2 + (hi**2 - lo**2) * place)
            z = np.full(rays, {"mouth": 0.0, "roof": L, "floor": top}[name])
            vx, vy = t1, t2
            vz = -normal if name == "floor" else normal
        # landing place if the flight ends in the cavity
        z_side = z + reach(x, 0.0, vx, vy, r_cav) * vz
        s = (np.where(vz > 0, top, L) - z) / vz
        px, py = x + s * vx, s * vy
        r_plane = np.hypot(px, py)
        hit = np.where(z_side > top, first["floor"] + cell(e_floor, r_plane),
                       np.where(z_side >= L,
                                first["side"] + cell(e_side, z_side),
                                first["roof"] + cell(e_roof, r_plane)))
        # flights that end on the neck wall or leave through the mouth
        if name in ("mouth", "neck"):
            z_neck = z + reach(x, 0.0, vx, vy, r_neck) * vz
            in_neck = z_neck <= L
        else:
            in_neck = (z_side < L) & (r_plane <= r_neck)
            z_neck = L + reach(px, py, vx, vy, r_neck) * vz
        neck_hit = np.where(z_neck < 0, 0, 1 + cell(e_neck, z_neck))
        hit = np.where(in_neck, neck_hit, hit)
        raw[i] = np.bincount(hit, minlength=count) / rays
    neck = names == "neck"
    cavity = (names != "neck") & (names != "mouth")
    forward = (area[neck, None] * raw[np.ix_(neck, cavity)]).sum()
    backward = (area[cavity, None] * raw[np.ix_(cavity, neck)]).sum()
    # pool both directions of each exchange, then restore exact row sums
    exchange = np.outer(area, area) * (raw + raw.T) / np.add.outer(area, area)
    for _ in range(300):
        scale = np.sqrt(area / exchange.sum(axis=1))
        exchange *= np.outer(scale, scale)
    table = exchange / area[:, None]
    assert np.allclose(table.sum(axis=1), 1.0, atol=1e-6)
    return table, area[1:], names[1:], backward / forward


def hit_matrix(table):
    inner = table[1:, 1:]
    return np.linalg.solve(np.eye(len(inner)) - inner, inner)


def end_hits(total, area, names):
    """Mean hits before escape, released at the floor and at the roof."""
    return [np.average(total[names == k], weights=area[names == k])
            for k in ("floor", "roof")]


def first_arrival(table, area, names):
    """Molecules from the floor, on first arrival at the neck end:
    chance to enter the neck, and chance to escape on that visit."""
    inner, mouth = table[1:, 1:], table[1:, 0]
    neck = names == "neck"
    deep = (names == "side") | (names == "floor")
    targets = np.column_stack([inner[np.ix_(deep, neck)], mouth[deep]])
    landing = np.linalg.solve(np.eye(deep.sum()) - inner[np.ix_(deep, deep)],
                              targets)
    is_floor = names[deep] == "floor"
    landing = np.average(landing[is_floor], axis=0,
                         weights=area[deep][is_floor])
    leave = np.linalg.solve(np.eye(neck.sum()) - inner[np.ix_(neck, neck)],
                            mouth[neck])
    return landing.sum(), landing[:-1] @ leave + landing[-1]


def simulate_dose(table, area, names, b0, target):
    """Integrate y = -ln(1-coverage) of all elements over reduced dose."""
    inner, source = table[1:, 1:], table[1:, 0]
    unit = np.eye(len(inner))
    cavity = names != "neck"

    def rate(dose, y):
        stick = b0 * np.exp(-y)
        flux = np.linalg.solve(unit - inner * (1 - stick), source)
        return b0 * flux

    def reached(dose, y):
        return np.average(1 - np.exp(-y[cavity]),
                          weights=area[cavity]) - target
    reached.terminal = True
    run = solve_ivp(rate, (0, 1e6), np.zeros(len(inner)), method="LSODA",
                    events=reached, rtol=1e-7, atol=1e-9)
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0], run.y_events[0][0]


def cavity_area(d, D, H):
    return np.pi * D * H + np.pi * D**2 / 2 - np.pi * d**2 / 4


def dose_terms(d, L, D, H, b0, theta):
    """Cavity, neck and reaction terms of the reduced dose."""
    open_area = transmission(L / d) * np.pi * d**2 / 4
    return np.array([theta * cavity_area(d, D, H) / open_area,
                     np.pi * d * L / 2 / open_area,
                     -np.log(1 - theta) / b0])


# ---------- inputs: rough typical values for an alumina process ----------
d, L, D, H = 50.0, 250.0, 1000.0, 1000.0
b0, theta = 0.01, 0.95
sites = 4.0                     # molecules per nm2 per dose
temperature = 473.0             # K
p_dose, p_total = 0.1, 1.0      # Torr
molecule = 0.6                  # nm, rough diameter
growth, cycles = 0.11, 100      # nm per cycle
mass_u = 26.982 + 3 * (12.011 + 3 * 1.008)
mass = mass_u * const.atomic_mass
kT = const.k * temperature
aspect = L / d
W = transmission(aspect)
A_n = np.pi * d**2 / 4

print(f"neck diameter {d:.0f} nm, length {L:.0f} nm, aspect {aspect:.1f}")
print(f"cavity diameter {D:.0f} nm, height {H:.0f} nm")
print(f"sticking b0 {b0}, target coverage {theta}")
print(f"uptake {sites:.1f} molecules/nm2, temperature {temperature:.0f} K")
print(f"precursor {p_dose} Torr, total gas {p_total} Torr")
print(f"molecular mass {mass_u:.2f} u")
print(f"neck transmission probability W {W:.4f}")
print(f"neck cross-section {A_n:.0f} nm2")
print(f"neck wall area {np.pi*d*L:.0f} nm2")

# ---------- simulated doses for cavities behind the same neck ----------
print("D nm, H nm, wall area um2, simulated and formula reduced dose:")
areas, doses = [], []
for D_i, H_i in ((300., 300.), (500., 500.), (700., 700.),
                 (1000., 300.), (1000., 1000.)):
    table, area, names, reciprocity = trace_feature(d, L, D_i, H_i)
    if D_i == 300.:
        print(f"  [reciprocity, backward/forward exchange {reciprocity:.3f}]")
        assert abs(reciprocity - 1) < 0.12      # about 3 % counting noise
    dose, y = simulate_dose(table, area, names, b0, theta)
    formula = dose_terms(d, L, D_i, H_i, b0, theta).sum()
    S_i = cavity_area(d, D_i, H_i)
    print(f"  {D_i:5.0f} {H_i:5.0f} {S_i/1e6:7.3f} {dose:9.0f} {formula:9.0f}")
    assert abs(dose / formula - 1) < 0.05       # ray noise and ring width
    hits = hit_matrix(table)
    law = y / b0 + hits @ (1 - np.exp(-y))
    assert np.max(np.abs(law / dose - 1)) < 1e-3
    areas.append(S_i)
    doses.append(dose)
slope = (doses[-1] - doses[0]) / (areas[-1] - areas[0]) * W * A_n / theta
print(f"simulated slope / predicted slope {slope:.3f}")
assert abs(slope - 1) < 0.05

# the last traced feature is the worked example
cavity = names != "neck"
neck_hits = np.average(hits[np.ix_(cavity, ~cavity)].sum(axis=1),
                       weights=area[cavity])
total_hits = hits.sum(axis=1)[cavity]
spread = np.ptp(total_hits) / total_hits.mean()
print(f"neck hits before escape: traced {neck_hits:.1f},"
      f" 2a/W {2*aspect/W:.1f}")
print(f"spread of hit number between cavity wall rings {100*spread:.2f} %")
assert abs(neck_hits / (2 * aspect / W) - 1) < 0.05
assert spread < 0.03
floor, roof = end_hits(hits.sum(axis=1), area, names)
print(f"worked cavity: floor minus roof hits {floor-roof:.1f}"
      f" out of {roof:.0f}")

# ---------- plain closed tube: quadratic law ----------
# the finite ring width makes the hits at aspect 80 about 0.4 % too low
print("closed tube: aspect, hits from closed end, hits/(1.5 a^2):")
tube_hits = []
for a in (20.0, 40.0, 80.0):
    n_hits = closed_tube_hits(a)
    tube_hits.append(n_hits)
    print(f"  {a:4.0f} {n_hits:9.1f} {n_hits/(1.5*a*a):7.3f}")
    assert abs(n_hits / ((1 + 2 * a) / transmission(a) - 1) - 1) < 1e-6
power = np.log2(tube_hits[2] / tube_hits[1])
print(f"closed tube: power of wall area, last doubling {power:.3f}")
assert 1.88 < power < 2.05

# ---------- elongated cavities: their own resistance appears ----------
D_long = 200.0
leading = []
for h in (8, 24):
    H_long = h * D_long
    table, area, names, _ = trace_feature(d, L, D_long, H_long, n_side=6*h)
    floor, roof = end_hits(hit_matrix(table).sum(axis=1), area, names)
    enter, escape = first_arrival(table, area, names)
    N_formula = (cavity_area(d, D_long, H_long) + np.pi*d*L/2) / (W * A_n)
    extra = (1 + 2 * h) / transmission(h) - escape * N_formula
    opening = (d / D_long)**2
    leading.append((floor - roof) / (1.5 * h**2))
    print(f"elongated cavity D {D_long:.0f} nm, H {H_long:.0f} nm, H/D {h}")
    print(f"  hits from roof: traced {roof:.0f}, formula {N_formula:.0f}")
    print(f"  first-arrival escape chance {escape:.4f},"
          f" diffuse value {opening*W:.4f}")
    print(f"  entry / diffuse {enter/opening:.2f},"
          f" passage after entry / W {escape/enter/W:.2f}")
    print(f"  extra far-end hits: traced {floor-roof:.1f},"
          f" formula {extra:.1f}, traced/(1.5 h^2) {leading[-1]:.3f}")
    assert abs(roof / N_formula - 1) < 0.05
    assert abs((floor - roof) / extra - 1) < 0.10
    assert escape / enter > 1.05 * W        # axial arrival passes more easily
# corrections of relative order 1/h remain at the larger h
assert abs(leading[1] - 1) < 0.15
assert abs(leading[1] - 1) < abs(leading[0] - 1)
print(f"H/D where quadratic equals linear, D = {D:.0f} nm:"
      f" {8/3*(D/d)**2/W:.0f}")

# ---------- worked example in engineering units ----------
unit_dose = sites * 1e18 * np.sqrt(2 * np.pi * mass * kT) / const.torr
terms = dose_terms(d, L, D, H, b0, theta)
base = terms.sum()
print(f"dose unit s0*sqrt(2 pi m k T) {unit_dose:.3e} Torr s")
for label, value in zip(("cavity", "neck", "reaction"), terms):
    print(f"{label} term: reduced {value:.1f}, {value*unit_dose:.3e} Torr s,"
          f" share {100*value/base:.2f} %")
print(f"total dose: reduced {base:.0f}, {base*unit_dose:.4f} Torr s")
dose_time = base * unit_dose / p_dose
print(f"dose time at {p_dose} Torr {dose_time:.3f} s")

# ---------- size of neglected effects ----------
film = growth * cycles
later = dose_terms(d - 2*film, L + 2*film, D - 2*film, H - 2*film,
                   b0, theta).sum()
print(f"after {cycles} cycles at {growth} nm: neck {d-2*film:.0f} nm wide,"
      f" {L+2*film:.0f} nm long, dose x {later/base:.2f}")
finite = dose_terms(d - molecule, L, D, H, b0, theta).sum()
print(f"molecule diameter {molecule} nm: dose {100*(finite/base-1):+.1f} %")
slow = dose_terms(d, L, D, H, b0 / 10, theta).sum()
print(f"sticking {b0/10}: dose {100*(slow/base-1):+.1f} %")
free_path = kT / (np.sqrt(2) * np.pi * (molecule*1e-9)**2
                  * p_total * const.torr)
print(f"mean free path if all gas is precursor {free_path*1e6:.0f} um,"
      f" / cavity width {free_path/(D*1e-9):.0f}")
volume = np.pi * D**2 / 4 * H * 1e-27
stored = p_dose * const.torr / kT * volume
taken = theta * sites * cavity_area(d, D, H)
print(f"molecules stored as gas {stored:.0f}, taken up by wall {taken:.2e}")
speed = np.sqrt(8 * kT / (np.pi * mass))
fill_time = 4 * volume / (W * A_n * 1e-18 * speed)
print(f"cavity filling time constant without uptake {fill_time*1e6:.1f} us")
assert free_path > 10 * D * 1e-9
assert stored < 0.01 * taken and fill_time < 0.01 * dose_time
print("verified")
```

Output:

```
neck diameter 50 nm, length 250 nm, aspect 5.0
cavity diameter 1000 nm, height 1000 nm
sticking b0 0.01, target coverage 0.95
uptake 4.0 molecules/nm2, temperature 473 K
precursor 0.1 Torr, total gas 1.0 Torr
molecular mass 72.09 u
neck transmission probability W 0.1909
neck cross-section 1963 nm2
neck wall area 39270 nm2
D nm, H nm, wall area um2, simulated and formula reduced dose:
  [reciprocity, backward/forward exchange 0.995]
    300   300   0.422      1411      1422
    500   500   1.176      3302      3332
    700   700   2.307      6155      6198
   1000   300   2.511      6684      6715
   1000  1000   4.710     12282     12288
simulated slope / predicted slope 1.000
neck hits before escape: traced 52.2, 2a/W 52.4
spread of hit number between cavity wall rings 0.04 %
worked cavity: floor minus roof hits -2.0 out of 12612
closed tube: aspect, hits from closed end, hits/(1.5 a^2):
    20     688.5   1.147
    40    2588.3   1.078
    80    9967.0   1.038
closed tube: power of wall area, last doubling 1.945
elongated cavity D 200 nm, H 1600 nm, H/D 8
  hits from roof: traced 2856, formula 2896
  first-arrival escape chance 0.0180, diffuse value 0.0119
  entry / diffuse 1.10, passage after entry / W 1.37
  extra far-end hits: traced 77.2, formula 76.8, traced/(1.5 h^2) 0.804
elongated cavity D 200 nm, H 4800 nm, H/D 24
  hits from roof: traced 8198, formula 8259
  first-arrival escape chance 0.0179, diffuse value 0.0119
  entry / diffuse 1.09, passage after entry / W 1.37
  extra far-end hits: traced 817.7, formula 825.1, traced/(1.5 h^2) 0.946
H/D where quadratic equals linear, D = 1000 nm: 5586
dose unit s0*sqrt(2 pi m k T) 2.103e-06 Torr s
cavity term: reduced 11935.6, 2.510e-02 Torr s, share 97.14 %
neck term: reduced 52.4, 1.101e-04 Torr s, share 0.43 %
reaction term: reduced 299.6, 6.299e-04 Torr s, share 2.44 %
total dose: reduced 12288, 0.0258 Torr s
dose time at 0.1 Torr 0.258 s
after 100 cycles at 0.11 nm: neck 28 nm wide, 272 nm long, dose x 5.09
molecule diameter 0.6 nm: dose +3.3 %
sticking 0.001: dose +21.9 %
mean free path if all gas is precursor 31 um, / cavity width 31
molecules stored as gas 1603, taken up by wall 1.79e+07
cavity filling time constant without uptake 22.5 us
verified
```
